Dear colleague,

When an ion passes a rotating molecule, the angular part of the interaction transfers angular momentum between the rotation and the orbital motion. For each Legendre term of the potential and each pair of coupled rotational and orbital states at given total angular momentum, a coefficient gives the angular factor that multiplies the radial part of that term in the coupling. Below I derive that coefficient and evaluate it for a model of Li$^+$ crossing hydrogen used as a process gas.

\section*{1. Premises and the quantity wanted}

The molecule is a rigid linear rotor with axis $\hat{\mathbf r}$ and rotational constant $B$ (an energy). The ion is a structureless charge at $\mathbf R=R\hat{\mathbf R}$ from the molecular centre of mass, and $\mu$ is the reduced mass of the pair. Let $\cos\gamma=\hat{\mathbf r}\cdot\hat{\mathbf R}$. The interaction depends on $R$ and $\gamma$, so it has the Legendre expansion
\begin{equation}
V(R,\gamma)=\sum_{\lambda}V_\lambda(R)P_\lambda(\cos\gamma).
\label{V}
\end{equation}

The rotor has angular momentum $j$ with projection $m$, and the relative motion has $l$ with projection $n$. They couple, in the order $j,l$, to total angular momentum $J$ with projection $M$:
\begin{equation}
|jlJM\rangle=\sum_{mn}\langle jm\,ln|JM\rangle\,
Y_{jm}(\hat{\mathbf r})\,Y_{ln}(\hat{\mathbf R}).
\label{state}
\end{equation}
All these quantum numbers are integers. The spherical harmonics carry the Condon--Shortley phase, so that $Y_{lm}^*=(-1)^mY_{l,-m}$, and the Clebsch--Gordan coefficients are real.

Expand the wave function as $\Psi=\sum_{jl}R^{-1}u_{jl}(R)\,|jlJM\rangle$, insert it in the Schr\"odinger equation at energy $E$, and project on $\langle jlJM|$. The kinetic and rotor terms are diagonal, which gives
\begin{equation}
\begin{split}
\Big[-\frac{\hbar^2}{2\mu}\frac{d^2}{dR^2}
+\frac{\hbar^2l(l+1)}{2\mu R^2}+Bj(j+1)-E\Big]u_{jl}&\\
+\sum_{j'l'}\sum_\lambda V_\lambda(R)\,f_\lambda(jl,j'l';J)\,u_{j'l'}&=0,
\end{split}
\label{cc}
\end{equation}
with the coefficient
\begin{equation}
f_\lambda(jl,j'l';J)=\langle jlJM|P_\lambda(\cos\gamma)|j'l'JM\rangle .
\label{def}
\end{equation}
Equation \eqref{cc} presumes that different $J$ or $M$ do not mix and that $f_\lambda$ is independent of $M$. Section 3 proves both.

\section*{2. Angular-momentum identities used}

The Clebsch--Gordan coefficient in terms of a $3j$ symbol is
\begin{equation}
\langle jm\,ln|JM\rangle=(-1)^{j-l+M}\sqrt{2J+1}
\begin{pmatrix}j&l&J\\m&n&-M\end{pmatrix}.
\label{cg}
\end{equation}
A $3j$ symbol vanishes unless its upper entries satisfy the triangle condition and its lower entries add to zero. An even permutation of columns leaves it unchanged. An odd permutation, or a reversal of all three projections, multiplies it by $(-1)$ to the sum of the upper entries.

With $C_{\lambda q}=\sqrt{4\pi/(2\lambda+1)}\,Y_{\lambda q}$, the addition theorem for spherical harmonics reads
\begin{equation}
P_\lambda(\cos\gamma)=\sum_{q=-\lambda}^{\lambda}(-1)^q
C_{\lambda,-q}(\hat{\mathbf r})\,C_{\lambda q}(\hat{\mathbf R}).
\label{add}
\end{equation}

The Gaunt integral is
\begin{equation}
\begin{split}
\int Y_{am_a}Y_{bm_b}Y_{cm_c}\,d\Omega
={}&\sqrt{\frac{(2a+1)(2b+1)(2c+1)}{4\pi}}\\
&\times\begin{pmatrix}a&b&c\\0&0&0\end{pmatrix}
\begin{pmatrix}a&b&c\\m_a&m_b&m_c\end{pmatrix}.
\end{split}
\label{gaunt}
\end{equation}

Finally, the $6j$ symbol is defined by a sum over all six projections:
\begin{equation}
\begin{split}
\begin{Bmatrix}j_1&j_2&j_3\\j_4&j_5&j_6\end{Bmatrix}
={}&\sum_{m_1\ldots m_6}(-1)^{\sum_k(j_k-m_k)}\\
&\times\begin{pmatrix}j_1&j_2&j_3\\-m_1&-m_2&-m_3\end{pmatrix}
\begin{pmatrix}j_1&j_5&j_6\\m_1&-m_5&m_6\end{pmatrix}\\
&\times\begin{pmatrix}j_4&j_2&j_6\\m_4&m_2&-m_6\end{pmatrix}
\begin{pmatrix}j_4&j_5&j_3\\-m_4&m_5&m_3\end{pmatrix}.
\end{split}
\label{sixj}
\end{equation}

\section*{3. Why $M$ drops out}

A common rotation of $\hat{\mathbf r}$ and $\hat{\mathbf R}$ leaves $\hat{\mathbf r}\cdot\hat{\mathbf R}$ unchanged. Hence $P_\lambda(\cos\gamma)$ commutes with every component of the total angular momentum $\mathbf J$. Because it commutes with $\mathbf J^2$ and $J_z$, its matrix elements between different $J$ or different $M$ vanish.

For $M<J$ let $c=\hbar\sqrt{J(J+1)-M(M+1)}$, which is nonzero. Then $J_+|j'l'JM\rangle=c\,|j'l'J,M+1\rangle$ and $\langle jlJ,M+1|J_+=c\,\langle jlJM|$. Taking the matrix element of $P_\lambda J_+=J_+P_\lambda$ gives
\begin{equation}
c\,\langle jlJ,M+1|P_\lambda|j'l'J,M+1\rangle
=c\,\langle jlJM|P_\lambda|j'l'JM\rangle .
\end{equation}
Division by $c$ shows that neighbouring values of $M$ give the same element, so all $2J+1$ values do. We may therefore replace the element by its average:
\begin{equation}
f_\lambda(jl,j'l';J)=\frac{1}{2J+1}\sum_M
\langle jlJM|P_\lambda|j'l'JM\rangle .
\label{avg}
\end{equation}
This average supplies the sum over $M$ that the $6j$ symbol needs.

\section*{4. The two single-particle factors}

Write $Y_{jm}^*=(-1)^mY_{j,-m}$ and apply \eqref{gaunt}. The factor $\sqrt{4\pi/(2\lambda+1)}$ in $C_{\lambda q}$ cancels $\sqrt{(2\lambda+1)/4\pi}$, leaving
\begin{equation}
\begin{split}
\langle jm|C_{\lambda,-q}|j'm'\rangle={}&(-1)^m\sqrt{(2j+1)(2j'+1)}\\
&\times\begin{pmatrix}j&\lambda&j'\\0&0&0\end{pmatrix}
\begin{pmatrix}j&\lambda&j'\\-m&-q&m'\end{pmatrix}.
\end{split}
\label{cj}
\end{equation}
The orbital factor follows in the same way:
\begin{equation}
\begin{split}
\langle ln|C_{\lambda q}|l'n'\rangle={}&(-1)^n\sqrt{(2l+1)(2l'+1)}\\
&\times\begin{pmatrix}l&\lambda&l'\\0&0&0\end{pmatrix}
\begin{pmatrix}l&\lambda&l'\\-n&q&n'\end{pmatrix}.
\end{split}
\label{cl}
\end{equation}

\section*{5. Collecting the sum}

Insert \eqref{state}, \eqref{add}, \eqref{cj} and \eqref{cl} in \eqref{avg}, and write both Clebsch--Gordan coefficients with \eqref{cg}. Their square roots give $2J+1$, which cancels the denominator of the average. Their phases give $(-1)^{j-l+j'-l'+2M}=(-1)^{j+l+j'+l'}$. With
\begin{equation}
N=\sqrt{(2j+1)(2j'+1)(2l+1)(2l'+1)}
\end{equation}
the result is
\begin{equation}
f_\lambda=(-1)^{j+l+j'+l'}N
\begin{pmatrix}j&\lambda&j'\\0&0&0\end{pmatrix}
\begin{pmatrix}l&\lambda&l'\\0&0&0\end{pmatrix}S,
\label{fS}
\end{equation}
where the projections remain in
\begin{equation}
\begin{split}
S={}&\sum_{Mmnm'n'q}(-1)^{q+m+n}
\begin{pmatrix}j&l&J\\m&n&-M\end{pmatrix}
\begin{pmatrix}j'&l'&J\\m'&n'&-M\end{pmatrix}\\
&\times\begin{pmatrix}j&\lambda&j'\\-m&-q&m'\end{pmatrix}
\begin{pmatrix}l&\lambda&l'\\-n&q&n'\end{pmatrix}.
\end{split}
\label{S}
\end{equation}

\section*{6. Identifying the $6j$ symbol}

In \eqref{sixj} set $(j_1,j_2,j_3)=(j,l,J)$ and $(j_4,j_5,j_6)=(l',j',\lambda)$. In \eqref{S} rename the summation variables:
\begin{equation}
\begin{aligned}
m&=-m_1,& n&=-m_2,& M&=m_3,\\
n'&=m_4,& m'&=-m_5,& q&=-m_6 .
\end{aligned}
\end{equation}
Each variable runs over a range symmetric about zero, so this is a one-to-one relabelling. Compare the four symbols of \eqref{S} with those of \eqref{sixj}.

\begin{enumerate}
\item The symbol with $j,l,J$ is identical in both sums.
\item The symbol with $j',l',J$ becomes its partner after one exchange of columns and one reversal of projections. Each step gives $(-1)^{j'+l'+J}$, and the product is $1$.
\item The symbol with $j,\lambda,j'$ needs one exchange of columns, which gives $(-1)^{j+j'+\lambda}$.
\item The symbol with $l,\lambda,l'$ needs a cyclic permutation, which gives $1$.
\end{enumerate}

The explicit sign in \eqref{S} is $(-1)^{m_1+m_2+m_6}$. The one in \eqref{sixj} is $(-1)^{j+l+J+l'+j'+\lambda}$ times $(-1)^{m_1+\cdots+m_6}$. The projection-dependent parts differ by $(-1)^{m_3+m_4+m_5}$. The last $3j$ symbol of \eqref{sixj} requires $m_3+m_5=m_4$, so this exponent equals $2m_4$ and the factor is $1$. Therefore
\begin{equation}
\begin{split}
S&=(-1)^{j+j'+\lambda}(-1)^{j+l+J+l'+j'+\lambda}
\begin{Bmatrix}j&l&J\\l'&j'&\lambda\end{Bmatrix}\\
&=(-1)^{l+l'+J}
\begin{Bmatrix}j&l&J\\l'&j'&\lambda\end{Bmatrix}.
\end{split}
\end{equation}
Put this in \eqref{fS}. The exponents $l$ and $l'$ now occur twice and drop out, and $(-1)^J=(-1)^{-J}$ because $J$ is an integer. The Percival--Seaton coefficient is
\begin{equation}
\boxed{
\begin{aligned}
f_\lambda(jl,j'l';J)={}&(-1)^{j+j'-J}
\sqrt{(2j+1)(2j'+1)(2l+1)(2l'+1)}\\
&\times\begin{pmatrix}j&\lambda&j'\\0&0&0\end{pmatrix}
\begin{pmatrix}l&\lambda&l'\\0&0&0\end{pmatrix}
\begin{Bmatrix}j&l&J\\l'&j'&\lambda\end{Bmatrix}
\end{aligned}}
\label{PS}
\end{equation}

Reversing the projections of a $3j$ symbol whose lower entries are all zero changes nothing in the symbol, yet it multiplies it by $(-1)$ to the sum of the upper entries. The symbol therefore vanishes when that sum is odd. Hence $f_\lambda=0$ unless $j+\lambda+j'$ and $l+\lambda+l'$ are both even. Adding the two conditions shows that $j+l+j'+l'$ is even, so the coupling conserves the parity $(-1)^{j+l}$. The triangle conditions add $|j-j'|\le\lambda\le j+j'$ and $|l-l'|\le\lambda\le l+l'$.

\section*{7. A check of the phase}

Take $j=l=j'=l'=1$ and $\lambda=2$. The $3j$ symbol with zero projections squares to $2/15$. The $6j$ symbols for $J=0,1,2$ are $1/3$, $1/6$ and $1/30$. Equation \eqref{PS} then gives
\begin{equation}
f_2=\tfrac25,\quad -\tfrac15,\quad \tfrac1{25}
\qquad\text{for }J=0,1,2 .
\end{equation}

These values also follow without any $6j$ symbol. For $J=0$ the normalised state is, up to a sign, $\sqrt3\cos\gamma/4\pi$, so
\begin{equation}
f_2=\frac32\int_{-1}^{1}x^2P_2(x)\,dx=\frac25 .
\end{equation}
For $J=M=2$ the state is $Y_{11}(\hat{\mathbf r})Y_{11}(\hat{\mathbf R})$. The term $q=0$ alone contributes, and it gives $\langle11|C_{20}|11\rangle^2=(-1/5)^2=1/25$.

For $J=1$ use the trace over the nine product states. The diagonal elements of $C_{20}$ for $m=1,0,-1$ are $-1/5$, $2/5$ and $-1/5$, which add to zero, and $C_{2q}$ with $q\ne0$ has no diagonal elements. The trace of $P_2$ is therefore zero:
\begin{equation}
\tfrac25+3f_2(J=1)+5\cdot\tfrac1{25}=0 .
\end{equation}
This yields $-1/5$, and it confirms the alternating factor $(-1)^{-J}$.

\section*{8. Coupling out of the rotational ground state}

For $j=0$ the triangle condition requires $j'=\lambda$, and $l=J$. The two symbols with a zero entry are
\begin{equation}
\begin{pmatrix}0&\lambda&\lambda\\0&0&0\end{pmatrix}
=\frac{(-1)^\lambda}{\sqrt{2\lambda+1}},\qquad
\begin{Bmatrix}0&J&J\\l'&\lambda&\lambda\end{Bmatrix}
=\frac{(-1)^{J+\lambda+l'}}{\sqrt{(2J+1)(2\lambda+1)}} .
\end{equation}
Inserting them in \eqref{PS} leaves the phase $(-1)^{\lambda+l'}$, which equals $(-1)^J$ because $J+\lambda+l'$ is even:
\begin{equation}
f_\lambda(0J,\lambda l';J)=(-1)^J\sqrt{\frac{2l'+1}{2\lambda+1}}
\begin{pmatrix}J&\lambda&l'\\0&0&0\end{pmatrix}.
\label{ground}
\end{equation}
The orthogonality relation $\sum_{l'}(2l'+1)\begin{pmatrix}J&\lambda&l'\\0&0&0\end{pmatrix}^2=1$ then gives the sum rule
\begin{equation}
\sum_{l'}f_\lambda(0J,\lambda l';J)^2=\frac1{2\lambda+1}.
\label{sum}
\end{equation}

\section*{9. The charge--quadrupole term}

Let the molecular charge density $\rho(\mathbf s)$ be neutral in total, symmetric about the axis $\hat{\mathbf r}$ and even under inversion through the centre. Let the ion, of charge $+e$, lie outside this density. Expanding $1/|\mathbf R-\mathbf s|$ in Legendre polynomials gives
\begin{equation}
V=\frac{e}{4\pi\varepsilon_0}\sum_\lambda\frac1{R^{\lambda+1}}
\int\rho(\mathbf s)\,s^\lambda P_\lambda(\hat{\mathbf s}\cdot\hat{\mathbf R})\,d^3s .
\end{equation}
Apply the addition theorem with $\hat{\mathbf r}$ as polar axis. The integral over the azimuth of $\mathbf s$ removes every term with $q\ne0$ and leaves $P_\lambda(\hat{\mathbf s}\cdot\hat{\mathbf r})P_\lambda(\cos\gamma)$. Neutrality removes $\lambda=0$ and inversion symmetry removes odd $\lambda$. The first surviving term has $\lambda=2$:
\begin{equation}
V_2(R)=\frac{e\Theta}{4\pi\varepsilon_0R^3},\qquad
\Theta=\int\rho(\mathbf s)\,s^2P_2(\hat{\mathbf s}\cdot\hat{\mathbf r})\,d^3s .
\label{V2}
\end{equation}
The model for the numbers below takes this expression as the whole of $V_2$.

\section*{10. Numbers for Li$^+$ + H$_2$}

The hydrogen molecule starts in $j=0$ and the total angular momentum is $J=2$, so $l=2$. The term $\lambda=2$ leads to $j'=2$ with $l'=0$, $2$ or $4$. The $3j$ symbols in \eqref{ground} are $1/\sqrt5$, $-\sqrt{2/35}$ and $\sqrt{2/35}$, so that
\begin{equation}
f_2=\frac15,\quad-\sqrt{\frac2{35}},\quad\frac35\sqrt{\frac27}
\qquad\text{for }l'=0,2,4 .
\end{equation}

I use an assumed quadrupole moment $\Theta=0.5\,ea_0^2$, with $a_0$ the Bohr radius, and an assumed rotational constant $B=7.5$ meV. At $R=5$ \AA, which the model places outside the molecular charge density, \eqref{V2} gives $V_2=16.1$ meV. The couplings are the products $V_2f_2$:

\begin{center}
\begin{tabular}{ccc}
\hline
$l'$ & $f_2(02,2l';2)$ & $V_2f_2$ (meV)\\
\hline
0 & $0.200$ & $3.23$\\
2 & $-0.239$ & $-3.86$\\
4 & $0.321$ & $5.17$\\
\hline
\end{tabular}
\end{center}

By \eqref{sum}, the root of the summed squares of the three couplings is $V_2/\sqrt5=7.21$ meV. The rotor spacing between $j=0$ and $j=2$ is $6B=45$ meV. Their ratio is 0.160, so at this distance the combined coupling of the model is smaller than the rotational spacing. Doubling $R$ divides each coupling, and this ratio, by 8, while the three coefficients $f_2$ keep their values.